# Thick absorbing layers in calculated reflectance: half-space, recursion and overflow: test program

```python
"""
Result under test: the reflection amplitude of a layered stack follows from
    Gamma_j = (r_j + X) / (1 + r_j X),  X = Gamma_(j+1) exp(2 i beta_(j+1)),
started with Gamma = 0 in the last half-space. It stays finite for any
thickness of an absorbing layer, while the transfer-matrix product overflows.
Symbols: time factor exp(-i omega t); index n + i k, k >= 0; kappa = transverse
wavenumber / k0; q = sqrt(index^2 - kappa^2); beta = k0 q thickness;
eta = q (s polarization) or index^2/q (p polarization);
r_j = (eta_j - eta_(j+1)) / (eta_j + eta_(j+1)).
Gamma_j = upward/downward tangential electric amplitude at bottom of medium j.
All lengths are in nm.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import solve_ivp


def optics(indices, thicknesses, lam, kappa=0.0, pol="s"):
    """Admittance and complex phase thickness of every medium."""
    eps = np.asarray(indices, dtype=complex) ** 2
    q = np.sqrt(eps - kappa ** 2)
    eta = q if pol == "s" else eps / q
    depth = np.array([0.0, *thicknesses, 0.0])
    return eta, 2 * np.pi / lam * q * depth


def recursion(indices, thicknesses, lam, kappa=0.0, pol="s"):
    """Backward recursion; returns Gamma for all media, top first."""
    eta, beta = optics(indices, thicknesses, lam, kappa, pol)
    gamma = np.zeros(len(eta), dtype=complex)
    for j in range(len(eta) - 2, -1, -1):
        r = (eta[j] - eta[j + 1]) / (eta[j] + eta[j + 1])
        x = gamma[j + 1] * np.exp(2j * beta[j + 1])
        gamma[j] = (r + x) / (1 + r * x)
    return gamma


def direct_product(indices, thicknesses, lam):
    """Plain double-precision transfer-matrix product, normal incidence."""
    eta, beta = optics(indices, thicknesses, lam)
    with np.errstate(all="ignore"):
        m = np.eye(2, dtype=complex)
        for j in range(len(eta) - 1):
            r = (eta[j] - eta[j + 1]) / (eta[j] + eta[j + 1])
            t = 2 * eta[j] / (eta[j] + eta[j + 1])
            m = m @ (np.array([[1, r], [r, 1]]) / t)
            if j + 1 < len(eta) - 1:
                m = m @ np.diag([np.exp(-1j * beta[j + 1]),
                                 np.exp(1j * beta[j + 1])])
        return m[1, 0] / m[0, 0]


def multiprecision_product(indices, thicknesses, lam):
    """Same product with unlimited exponent range, normal incidence."""
    n = [mp.mpc(complex(v)) for v in indices]
    m = mp.eye(2)
    for j in range(len(n) - 1):
        a, b = n[j] + n[j + 1], n[j] - n[j + 1]
        m = m * (mp.matrix([[a, b], [b, a]]) / (2 * n[j]))
        if j + 1 < len(n) - 1:
            phase = 2 * mp.pi * n[j + 1] * mp.mpf(thicknesses[j]) / mp.mpf(lam)
            m = m * mp.matrix([[mp.exp(-1j * phase), 0],
                               [0, mp.exp(1j * phase)]])
    return m[1, 0] / m[0, 0]


def bottom_gain(indices, thicknesses, lam):
    """Derivative of Gamma_0 with respect to a wave rising in the last medium."""
    eta, beta = optics(indices, thicknesses, lam)
    gamma = recursion(indices, thicknesses, lam)
    gain = 1.0 + 0j
    for j in range(len(eta) - 1):
        r = (eta[j] - eta[j + 1]) / (eta[j] + eta[j + 1])
        phase = np.exp(2j * beta[j + 1])
        gain *= (1 - r * r) * phase / (1 + r * gamma[j + 1] * phase) ** 2
    return gain


def field_integration(indices, thicknesses, lam, kappa, pol):
    """Integrate Maxwell's equations upward; return amplitude and flux data."""
    k0 = 2 * np.pi / lam
    eta, _ = optics(indices, thicknesses, lam, kappa, pol)
    state = np.array([1.0, eta[-1], 0.0], dtype=complex)
    flux_bottom = (np.conj(state[0]) * state[1]).real
    for index, d in zip(indices[-2:0:-1], thicknesses[::-1]):
        eps = complex(index) ** 2
        a, b = ((1 + 0j, eps - kappa ** 2) if pol == "s"
                else (1 - kappa ** 2 / eps, eps))

        def slope(z, y):
            loss = k0 * (a.imag * abs(y[1]) ** 2 + b.imag * abs(y[0]) ** 2)
            return np.array([1j * k0 * a * y[1], 1j * k0 * b * y[0], loss])

        state = solve_ivp(slope, (d, 0.0), state, method="DOP853",
                          rtol=1e-10, atol=1e-12).y[:, -1]
    y_top = state[1] / state[0]
    flux_top = (np.conj(state[0]) * state[1]).real
    return ((eta[0] - y_top) / (eta[0] + y_top), flux_top, flux_bottom,
            -state[2].real)


# Example: rough typical optical constants near 405 nm
lam = 405.0
n_tin, n_ox, n_si = 2.1 + 1.3j, 1.47, 5.4 + 0.3j
d_tin, d_ox, d_wafer = 20.0, 100.0, 775000.0
media = [1.0, n_tin, n_ox, n_si, 1.0]
half_space = [1.0, n_tin, n_ox, n_si]
upper = [d_tin, d_ox]

# Recursion and flux law against integration of the field equations
kappa_test = np.sin(np.radians(50.0))
ode_error = 0.0
for pol in ("s", "p"):
    thin = upper + [300.0]
    r_ode, f_top, f_bot, absorbed = field_integration(
        media, thin, lam, kappa_test, pol)
    r_rec = recursion(media, thin, lam, kappa_test, pol)[0]
    ode_error = max(ode_error, abs(r_ode - r_rec))
    assert abs(f_top - f_bot - absorbed) < 1e-7 * f_top
    assert absorbed > 0
assert ode_error < 1e-7

# Bound on every intermediate amplitude, random passive stacks
rng = np.random.default_rng(7)
largest_inside = largest_front = 0.0
n_random = 2000
for trial in range(n_random):
    count = rng.integers(2, 6)
    real = 10 ** rng.uniform(-1, 0.7, count)
    imag = 10 ** rng.uniform(-3, 0.7, count)
    stack = [1.0, *(real + 1j * imag)]
    depths = rng.uniform(0, 800, count - 1)
    kap, pol = rng.uniform(0, 0.98), ("s", "p")[trial % 2]
    gam = recursion(stack, depths, lam, kap, pol)
    eta, _ = optics(stack, depths, lam, kap, pol)
    bound = (abs(eta) + abs(eta.imag)) / eta.real
    assert np.all(np.isfinite(gam))
    assert np.all(abs(gam) <= bound * (1 + 1e-9))
    largest_front = max(largest_front, abs(gam[0]))
    largest_inside = max(largest_inside, np.max(abs(gam[1:])))
assert largest_front <= 1 + 1e-12 and largest_inside > 1

# Both algorithms as the wafer thickness grows
rows = []
for d in (1e3, 1e4, 1e5, d_wafer):
    rec = recursion(media, upper + [d], lam)[0]
    direct = direct_product(media, upper + [d], lam)
    im_beta = optics(media, upper + [d], lam)[1][3].imag
    rows.append((d, im_beta, abs(rec) ** 2, abs(direct) ** 2))
    assert np.isfinite(rec)
    if d < d_wafer:
        assert abs(rec - direct) < 1e-12
    else:
        assert not np.isfinite(direct)

# Search for one point in the narrow range where the direct product starts to
# fail; failure is intermittent there, since it also depends on phase
low, high = 1e5, d_wafer
while high - low > 1.0:
    middle = 0.5 * (low + high)
    if np.isfinite(direct_product(media, upper + [middle], lam)):
        low = middle
    else:
        high = middle
log_max = np.log(np.finfo(float).max)
d_overflow = lam * log_max / (2 * np.pi * n_si.imag)
assert abs(high / d_overflow - 1) < 0.005

# Full wafer in multiprecision, resolving even the back-face signal
mp.mp.dps = 3200
exact_wafer = multiprecision_product(media, upper + [d_wafer], lam)
exact_half = multiprecision_product(half_space, upper, lam)
gammas = recursion(media, upper + [d_wafer], lam)
mp_error = abs(complex(exact_wafer) - gammas[0])
assert mp_error < 1e-13
log_exact = float(mp.log10(abs(exact_wafer - exact_half)))
mp.mp.dps = 15
gain = bottom_gain(half_space, upper, lam)
r_back = (n_si - 1) / (n_si + 1)
log_formula = (np.log10(abs(gain * r_back))
               - 2 * rows[-1][1] / np.log(10))
assert abs(log_exact - log_formula) < 1e-6

# Back-face signal in a thin wafer, with its phase
gamma_half = recursion(half_space, upper, lam)[0]
change = recursion(media, upper + [1e3], lam)[0] - gamma_half
beta_thin = optics(media, upper + [1e3], lam)[1][3]
predicted = gain * r_back * np.exp(2j * beta_thin)
assert abs(change / predicted - 1) < 1e-3

# Thickness beyond which rounding hides the back face
eps_double = np.finfo(float).eps
d_hidden = lam / (4 * np.pi * n_si.imag) * np.log(
    abs(gain * r_back) / (eps_double * abs(gamma_half)))
hidden = recursion(media, upper + [1.2 * d_hidden], lam)[0]
seen = recursion(media, upper + [0.5 * d_hidden], lam)[0]
assert abs(hidden - gamma_half) < 4 * eps_double
assert abs(seen - gamma_half) > 1e-10

# Sizes of neglected effects, as changes of reflectance
R0 = abs(gammas[0]) ** 2


def reflectance(stack, depths, wavelength=lam, kappa=0.0, pol="s"):
    return abs(recursion(stack, depths, wavelength, kappa, pol)[0]) ** 2


full = upper + [d_wafer]
n_cap, d_cap, rough, aperture, band = 2.6, 2.0, 1.0, 0.1, 2.0
dR_cap = reflectance([1.0, n_cap] + media[1:], [d_cap] + full) - R0
dR_rough = R0 * np.expm1(-(4 * np.pi * rough / lam) ** 2)
nodes, weights = np.polynomial.legendre.leggauss(12)
cone = sum(w / 4 * reflectance(media, full, lam,
                              aperture * np.sqrt((x + 1) / 2), pol)
           for x, w in zip(nodes, weights) for pol in ("s", "p"))
dR_cone = cone - R0
dR_band = sum(w / 2 * reflectance(media, full, lam + band / 2 * x)
              for x, w in zip(nodes, weights)) - R0
dR_n = reflectance([1.0, n_tin + 0.1] + media[2:], full) - R0
dR_k = reflectance([1.0, n_tin + 0.1j] + media[2:], full) - R0
dR_warm = reflectance([1.0, n_tin, n_ox, n_si + 0.01, 1.0], full) - R0


def show(z):
    return f"{z.real:+.6f} {z.imag:+.6f}i"


photon = constants.h * constants.c / (lam * 1e-9) / constants.e
print(f"wavelength = {lam:.0f} nm; photon energy = {photon:.3f} eV")
print(f"TiN: index {n_tin}, thickness {d_tin:.0f} nm")
print(f"SiO2: index {n_ox}, thickness {d_ox:.0f} nm")
print(f"Si: index {n_si}, thickness {d_wafer/1e3:.0f} um")
print(f"Si intensity decay length = {lam/(4*np.pi*n_si.imag):.1f} nm")
eta, beta = optics(media, full, lam)
names = ["air/TiN", "TiN/SiO2", "SiO2/Si", "Si/air"]
print("Recursion, bottom to top (dimensionless amplitudes):")
for j in range(3, -1, -1):
    r = (eta[j] - eta[j + 1]) / (eta[j] + eta[j + 1])
    x = gammas[j + 1] * np.exp(2j * beta[j + 1])
    print(f" {names[j]}: r = {show(r)}")
    print(f"   X = {show(x)}; Gamma = {show(gammas[j])}")
print(f"reflectance of full stack = {R0:.6f}")
print("Si thickness (um), Im beta, R recursion, R direct product:")
for d, im_beta, rec, direct in rows:
    print(f" {d/1e3:.0f}, {im_beta:.2f}, {rec:.10f}, {direct:.10f}")
print(f"ln(largest double) = {log_max:.2f}")
print(f"overflow thickness, estimate = {d_overflow/1e3:.2f} um")
print(f"one point in the overflow onset range, by search = {high/1e3:.2f} um")
print(f"back face hidden by rounding beyond = {d_hidden/1e3:.2f} um")
print(f"back-face amplitude change at 1 um = {abs(change):.3e}")
print(f"log10 of that change at 775 um, multiprecision = {log_exact:.2f}")
print(f"log10 of that change at 775 um, formula = {log_formula:.2f}")
print(f"recursion minus multiprecision, full wafer = {mp_error:.1e}")
print(f"recursion minus field integration, 50 deg = {ode_error:.1e}")
print(f"random stacks tested = {n_random}")
print(f"largest |Gamma| in air, random stacks = {largest_front:.4f}")
print(f"largest |Gamma| inside absorbers = {largest_inside:.3f}")
print("Neglected effects, change of reflectance (absolute):")
print(f" oxide cap {d_cap:.0f} nm, index {n_cap}: {dR_cap:+.6f}")
print(f" roughness {rough:.0f} nm rms, scalar estimate: {dR_rough:+.6f}")
print(f" focusing cone, numerical aperture {aperture}: {dR_cone:+.6f}")
print(f" bandwidth {band:.0f} nm, fixed indices: {dR_band:+.2e}")
print(f" TiN n raised by 0.1: {dR_n:+.6f}")
print(f" TiN k raised by 0.1: {dR_k:+.6f}")
print(f" Si n raised by 0.01, k fixed: {dR_warm:+.6f}")
print("verified")
```

It prints:

```
wavelength = 405 nm; photon energy = 3.061 eV
TiN: index (2.1+1.3j), thickness 20 nm
SiO2: index 1.47, thickness 100 nm
Si: index (5.4+0.3j), thickness 775 um
Si intensity decay length = 107.4 nm
Recursion, bottom to top (dimensionless amplitudes):
 Si/air: r = +0.688185 +0.014616i
   X = +0.000000 +0.000000i; Gamma = +0.688185 +0.014616i
 SiO2/Si: r = -0.572867 -0.018652i
   X = +0.000000 -0.000000i; Gamma = -0.572867 -0.018652i
 TiN/SiO2: r = +0.272887 +0.264775i
   X = +0.067884 +0.569136i; Gamma = +0.562128 +0.848671i
 air/TiN: r = -0.451327 -0.230088i
   X = -0.298949 +0.342116i; Gamma = -0.621621 +0.048452i
reflectance of full stack = 0.388761
Si thickness (um), Im beta, R recursion, R direct product:
 1, 4.65, 0.3887782781, 0.3887782781
 10, 46.54, 0.3887605863, 0.3887605863
 100, 465.42, 0.3887605863, 0.3887605863
 775, 3607.01, 0.3887605863, nan
ln(largest double) = 709.78
overflow thickness, estimate = 152.50 um
one point in the overflow onset range, by search = 152.18 um
back face hidden by rounding beyond = 3.72 um
back-face amplitude change at 1 um = 1.421e-05
log10 of that change at 775 um, multiprecision = -3133.82
log10 of that change at 775 um, formula = -3133.82
recursion minus multiprecision, full wafer = 1.4e-16
recursion minus field integration, 50 deg = 4.0e-12
random stacks tested = 2000
largest |Gamma| in air, random stacks = 0.9999
largest |Gamma| inside absorbers = 8.118
Neglected effects, change of reflectance (absolute):
 oxide cap 2 nm, index 2.6: +0.003852
 roughness 1 nm rms, scalar estimate: -0.000374
 focusing cone, numerical aperture 0.1: -0.001245
 bandwidth 2 nm, fixed indices: +1.15e-06
 TiN n raised by 0.1: +0.019097
 TiN k raised by 0.1: -0.005421
 Si n raised by 0.01, k fixed: +0.000127
verified
```
